Weak ferromagnetism from the Dzyaloshinskii invariant

Student: A Néel vector is a difference of spins and a magnetisation is a sum. I don't see how one can produce the other in a uniform crystal.

Lecturer: Let the symmetry of the crystal decide. Here are the premises. We take a model antiferromagnet of the α-Fe₂O₃ kind, with space group R-3c. Its primitive cell holds four equivalent magnetic atoms on the trigonal axis z. In units of the repeat distance along that axis, their heights are

site 1: u,  site 2: 1/2 − u,  site 3: 1/2 + u,  site 4: 1 − u,

with 0 < u < 1/4. The magnetic order has the same primitive cell, so sites that differ by a lattice translation carry the same spin. Let Sᵢ be the mean magnetic moment of site i divided by its full moment. It is a dimensionless vector, and I call it a spin for short.

Student: Four spins have twelve components. You can't describe them with one L and one M.

Lecturer: Four combinations describe them completely:

M = (S₁ + S₂ + S₃ + S₄)/4
L = (S₁ − S₂ − S₃ + S₄)/4
L′ = (S₁ − S₂ + S₃ − S₄)/4
L″ = (S₁ + S₂ − S₃ − S₄)/4

The order we want first is L, with the sign sequence + − − + along the axis. We'll see shortly why L′ and L″ can be set to zero there.

Student: What does the crystal do to these vectors?

Lecturer: Besides lattice translations, three operations generate the group: a threefold rotation C₃ about z, inversion I at height 0, and a twofold rotation C₂ about an axis at height 1/4, perpendicular to z. I choose x along this twofold axis. Each operation does two things: it moves sites, and it acts on the spin as an axial vector.

C₃ leaves every site on its axis and rotates the spins by 120°.

I sends height h to −h. Up to a lattice translation it exchanges 1 with 4 and 2 with 3. An axial vector is unchanged by inversion.

C₂ sends h to 1/2 − h. It exchanges 1 with 2 and, up to a translation, 3 with 4. The spin components change as (Sx, Sy, Sz) → (Sx, −Sy, −Sz).

Student: So M and L both transform as axial vectors, and L·M should be allowed.

Lecturer: That overlooks the exchange of sites. Under I, L becomes (S₄ − S₃ − S₂ + S₁)/4 = L, so it is even. Under C₂ the exchange gives S₂ − S₁ − S₄ + S₃, which is the opposite sign pattern. This extra minus sign multiplies the axial-vector rule:

C₂: (Mx, My, Mz) → (Mx, −My, −Mz)
C₂: (Lx, Ly, Lz) → (−Lx, Ly, Lz)

Therefore L·M changes sign under C₂ and cannot appear in the energy.

Student: And L′ and L″?

Lecturer: Under I, L′ becomes (S₄ − S₃ + S₂ − S₁)/4 = −L′, and L″ becomes (S₄ + S₃ − S₂ − S₁)/4 = −L″. Both are odd, whereas L and M are even. No bilinear term can couple an odd vector to an even one. We take the quadratic energy of L′ and L″ to be positive and truncate their coupling to L and M at bilinear order. Its minimum then lies at L′ = L″ = 0.

Student: You've excluded L·M. Which products of L and M survive?

Lecturer: There are nine products of a component of L with a component of M. Time reversal flips both vectors and permits all nine. Inversion permits all nine too. For C₃, use L± = Lx ± iLy and M± = Mx ± iMy. With φ = 120°, the rotation multiplies L± and M± by exp(±iφ) and leaves Lz and Mz alone.

The products LzM± and L±Mz acquire phases exp(±iφ), and L±M± acquires exp(±2iφ). None of these phases is 1. Three products remain: LzMz, L₊M₋ and L₋M₊. Since

L₊M₋ = (LxMx + LyMy) − i(LxMy − LyMx),

the real invariants of C₃ are

LzMz,  LxMx + LyMy,  LxMy − LyMx.

Now apply C₂. The first becomes (Lz)(−Mz), with a changed sign. In the second, both terms change sign. The third becomes (−Lx)(−My) − (Ly)(Mx), which is the original expression. One bilinear invariant survives:

LxMy − LyMx = (L × M)·ẑ.

This is the Dzyaloshinskii invariant.

Student: Could ordinary isotropic exchange supply its coefficient?

Lecturer: No. Isotropic exchange is unchanged when all spins are rotated together while the lattice stays fixed. The invariant is one component of the vector L × M, and such a rotation can turn that component into its negative. Its coefficient therefore requires an interaction that ties spin directions to the lattice, such as spin–orbit coupling.

Student: Fine, it's allowed. An allowed term could still have no effect at the minimum.

Lecturer: Then minimise. Let f be the energy per magnetic atom. Hold L fixed, leave M free, and keep the bilinear coupling and an isotropic quadratic cost of magnetisation:

f = (B/2)M² + D(LxMy − LyMx),  B > 0.

There is no applied field. Terms that contain L alone are constants in this step. Completing the squares gives

f = (B/2)[(Mx − DLy/B)² + (My + DLx/B)² + Mz²] − D²(Lx² + Ly²)/(2B).

To check it, expand the squares: the cross terms are −DLyMx + DLxMy, and the squared constants cancel the last term. The bracket is a sum of squares and B is positive, so the unique minimum is

Mx = DLy/B,  My = −DLx/B,  Mz = 0,

or, as one vector equation,

M = (D/B) L × ẑ.

Student: That has a magnetisation perpendicular to both L and the trigonal axis. But how large is it if L points obliquely?

Lecturer: If ϑ is the angle between L and z, then |M| = (|D|/B)|L| sin ϑ. For L in the basal plane this is (|D|/B)|L|. For L along the axis it is zero.

Student: The B term treats all directions of M alike. Surely magnetising along L costs something different from magnetising across it.

Lecturer: Add (G/2)(L·M)² with G ≥ 0. This addition is never negative, and it vanishes at the solution because L·(L × ẑ) = 0. The old minimum remains the minimum.

Student: Perhaps the zero for L along z comes from your truncation. A cubic or fifth-order term could spoil it.

Lecturer: Use the symmetry of the state itself. With L along z, both C₃ and C₂ leave L unchanged. If the state has these symmetries, C₃ forces M onto z, and C₂ then requires Mz = −Mz. Hence M = 0 without reference to any expansion.

Student: Does the same argument guarantee Mz = 0 when L lies in the plane?

Lecturer: It depends on the direction. For L along y, C₂ again leaves L unchanged, so My = Mz = 0 and M may point along x. For L along x, C₂ reverses L, and time reversal restores it. The combined operation takes M to (−Mx, My, Mz). It forbids Mx but permits Mz as well as My. Indeed, Mz(Lx³ − 3LxLy²) is an invariant of fourth order. Our result Mz = 0 for this direction belongs to the bilinear theory we chose.

Student: Another objection. If I call the down sites up, L changes sign but the physical magnetisation doesn't. Your formula seems to reverse M.

Lecturer: The relabelling also changes the sign of D, because the term D(LxMy − LyMx) must keep its value. The product DL is unchanged, and so is M. With the labels fixed, reversing all the spins reverses L and M together and leaves D alone.

Student: You held L fixed. If the spins have fixed length, L must shrink as M grows.

Lecturer: Let's work that case separately. Set L′ = L″ = 0, so S₁ = S₄ = M + L and S₂ = S₃ = M − L. If every spin has length s, equality of the two lengths gives L·M = 0, and then L² + M² = s². For L in the plane, write |L| = s cos θ and |M| = s sin θ. The D term is lowest when M lies in the plane with the favourable sense, so

f/s² = (B/2) sin²θ − |D| sin θ cos θ.

Any isotropic L² term has been absorbed into B by means of L² = s² − M², and we require the resulting B to be positive. In terms of 2θ,

f/s² = B/4 − (B/4) cos 2θ − (|D|/2) sin 2θ.

Setting the derivative to zero gives (B/2) sin 2θ = |D| cos 2θ, hence

tan 2θ = 2|D|/B.

The root with 0 < 2θ < 90° is the minimum, since there cos 2θ and sin 2θ have the same signs as their coefficients B/4 and |D|/2. With t = tan θ = |M|/|L| and tan 2θ = 2t/(1 − t²), this becomes

t = (|D|/B)(1 − t²).

The fixed-length ratio is below |D|/B by the fraction t². We'll put a number on it at the end.

Student: So far you choose the direction of L by hand. What makes it change at the Morin transition?

Lecturer: In this model, the Morin transition means the change from L along z below it to L in the basal plane above it. Include a uniaxial anisotropy (a/2)Lz², where a depends on temperature, and keep |L| fixed while the direction varies. After M is eliminated,

f = (a/2)Lz² − D²(Lx² + Ly²)/(2B)
  = (1/2)(a + D²/B)Lz² − D²L²/(2B).

The second line follows from Lx² + Ly² = L² − Lz². If a + D²/B < 0, the energy is lowest for the largest Lz², so L lies along z. If a + D²/B > 0, it is lowest for Lz = 0, so L lies in the plane. The transition occurs where a = −D²/B.

Student: So the canting itself favours the plane?

Lecturer: Yes. The term D²/B is positive. It can put L in the plane even when a is slightly negative and the anisotropy by itself would favour the axis.

Student: Suppose the sign sequence were + − + − instead. It is still an antiferromagnet in the same crystal. Why shouldn't it cant too?

Lecturer: Its order parameter is L′, which is odd under inversion, while M is even. Every product of a component of L′ with a component of M changes sign, so the Dzyaloshinskii invariant is forbidden. There is also an argument without an expansion. Inversion followed by time reversal restores L′ but reverses M. A state with that combined symmetry has M = 0, whatever the direction of L′.

Student: Then inversion has removed everything interesting.

Lecturer: It has opened another coupling. An electric field E is odd under inversion and even under time reversal. A magnetic field H is even under inversion and odd under time reversal. A product L′EH is therefore even under both operations. The product LEH with our first, inversion-even L is odd under inversion and is forbidden.

Student: Which components of L′EH are allowed?

Lecturer: Take L′ along z. Under C₂, the site exchange turns S₁ − S₂ + S₃ − S₄ into its negative, and the axial rule supplies another minus for the z component. Thus L′z is unchanged by C₂, and also by C₃. The product of E and H must then be invariant under these two rotations, which act on both fields as on ordinary vectors. The phase argument leaves EzHz, ExHx + EyHy and ExHy − EyHx. C₂ keeps the first two and reverses the third. The energy density may contain

f_ME = −L′z[α₁EzHz + α₂(ExHx + EyHy)].

With the polarisation given by P = −∂f/∂E, this term contributes Pz = α₁L′zHz and Px = α₂L′zHx. A magnetic field induces an electric polarisation, in proportion to L′.

Student: Now give me the numbers for the first case, on both sides of the Morin transition.

Lecturer: All of them are assumed parameters of the model, so the results describe the model. On both sides, take B = 500 meV, D = 0.6 meV, |L| = 0.9 and a full atomic moment of 5 Bohr magnetons, all assumed. For the anisotropy, assume a = −0.002 meV below the transition and a = −0.0005 meV above it.

The contribution of canting is D²/B = 7.20 × 10⁻⁴ meV.

Below the transition, a + D²/B = −0.00128 meV. This is negative, so L lies along z and M = 0.

Above it, a + D²/B = 2.20 × 10⁻⁴ meV. This is positive, so L lies in the plane.

Student: But your a is negative on both sides.

Lecturer: Above the transition, the canting contribution outweighs it. Choose L along x there; the energy we kept doesn't distinguish directions within the plane. Since D is positive, M points along −y, with

|M| = (D/B)|L| = 0.00108.

The net moment is 0.00540 Bohr magnetons per magnetic atom. Each spin is tilted from the axis of L by arctan(D/B) = 0.0688°.

Student: And the fixed-length correction?

Lecturer: With the same D/B, tan 2θ = 2D/B gives t² = 1.44 × 10⁻⁶. That is the fraction by which |M|/|L| falls below D/B if the spin lengths are held fixed. So this model has zero magnetisation below the transition, and above it a net moment of 0.00540 Bohr magnetons per atom, perpendicular to both L and the trigonal axis.